# Why Delta and L valleys have two equal transverse masses: a numerical check

```python
"""
Result under test: at a Delta or L conduction valley of a diamond crystal the
inverse-mass tensor W = m * d2E/dk2 / hbar^2 has the form diag(wt, wt, wl) in
valley axes (two transverse axes, then the longitudinal one).
Symbols: a lattice constant; k and G in units of 2 pi/a; energies in eV;
unit = hbar^2 (2 pi/a)^2 / 2m; masses in free-electron masses.
The crystals are local pseudopotential models with rough form factors.
Plane waves are chosen in a sphere about the valley and then kept fixed, so
that energy differences and the momentum sum refer to the same Hamiltonian.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

MODELS = {
    "Si-like": dict(a=0.543, form={3: -2.86, 8: 0.54, 11: 1.09},
                    valley="Delta", so_target=0.04),
    "Ge-like": dict(a=0.566, form={3: -3.13, 8: 0.14, 11: 0.82},
                    valley="L", so_target=0.30),
}
CUTOFF = 25.0          # largest |k+G|^2 in the basis
SHEAR = 0.02           # relative modulation of the {111} form factors
TEMPERATURE = 300.0    # K
BAND = 4               # lowest conduction band, counted from zero
L_POINT = np.array([0.5, 0.5, 0.5])
AXES = {
    "Delta": np.eye(3),
    "L": np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]])
         / np.sqrt([[2.0], [6.0], [3.0]]),
}
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]


def energy_unit(model):
    wave = 2 * np.pi / (model["a"] * 1e-9)
    return const.hbar**2 * wave**2 / (2 * const.m_e * const.e)


def plane_waves(center, cutoff):
    n = np.array(list(itertools.product(range(-8, 9), repeat=3)))
    same_parity = np.all(n % 2 == n[:, :1] % 2, axis=1)
    inside = np.sum((n + center)**2, axis=1) <= cutoff + 1e-9
    return n[same_parity & inside]


def make_hamiltonian(model, center, shear=0.0, cutoff=CUTOFF, spin_orbit=0.0):
    G = plane_waves(np.asarray(center, float), cutoff)
    D = G[:, None, :] - G[None, :, :]
    length2 = np.sum(D**2, axis=2)
    structure = np.cos(np.pi / 4 * D.sum(axis=2))
    V = np.zeros(length2.shape)
    for shell, value in model["form"].items():
        V[length2 == shell] = value
    modulation = 1 + shear * np.sign(D[:, :, 0] * D[:, :, 1])
    V = np.where(length2 == 3, V * modulation, V) * structure
    unit = energy_unit(model)

    def H(k):
        K = G + k
        scalar = np.diag(unit * np.sum(K**2, axis=1)) + V
        if spin_orbit == 0.0:
            return scalar
        # p-like spin-orbit operator lambda L.sigma on every atom
        damp = np.exp(-np.sum(K**2, axis=1) / 18)
        cross = np.cross(K[:, None, :], K[None, :, :])
        weight = spin_orbit * structure * np.outer(damp, damp)
        full = np.kron(np.eye(2), scalar).astype(complex)
        for i in range(3):
            full += np.kron(PAULI[i], -1j * weight * cross[:, :, i])
        return full
    return H, G


def level(H, k, band=BAND):
    return np.linalg.eigvalsh(H(k))[band]


def find_valley(model, kind, shear=0.0, cutoff=CUTOFF):
    if kind == "L":
        H, G = make_hamiltonian(model, L_POINT, shear, cutoff)
        return L_POINT.copy(), H, G
    H, G = make_hamiltonian(model, [0, 0, 0.85], shear, cutoff)
    best = minimize_scalar(lambda z: level(H, np.array([0, 0, z])),
                           bounds=(0.65, 0.99), method="bounded",
                           options={"xatol": 1e-9})
    return np.array([0, 0, best.x]), H, G


def tensor_from_energies(H, k0, axes, unit, band=BAND, h=0.002):
    E0 = level(H, k0, band)
    W = np.zeros((3, 3))
    for i in range(3):
        u = h * axes[i]
        W[i, i] = (level(H, k0 + u, band) + level(H, k0 - u, band)
                   - 2 * E0) / h**2
        for j in range(i):
            v = h * axes[j]
            W[i, j] = W[j, i] = (
                level(H, k0 + u + v, band) - level(H, k0 + u - v, band)
                - level(H, k0 - u + v, band) + level(H, k0 - u - v, band)
            ) / (4 * h**2)
    return W / (2 * unit)


def momentum_sum(H, G, k0, axes, unit):
    E, C = np.linalg.eigh(H(k0))
    Q = (G + k0) @ axes.T
    P = C.T @ (Q * C[:, [BAND]])       # P[n, i]: momentum to state n
    others = np.arange(len(E)) != BAND
    gap = E[BAND] - E
    terms = np.zeros((len(E), 3, 3))
    terms[others] = (4 * unit * P[others, :, None] * P[others, None, :]
                     / gap[others, None, None])
    return np.eye(3) + terms.sum(axis=0), terms, P, E


def deviation_from_form(W):
    return max(abs(W[0, 1]), abs(W[0, 2]), abs(W[1, 2]),
               abs(W[0, 0] - W[1, 1]))


def little_group(group, k0):
    kept = []
    for R in group:
        d = R @ k0 - k0
        n = np.rint(d).astype(int)
        if np.allclose(d, n, atol=1e-7) and len(set(n % 2)) == 1:
            kept.append(R)
    return kept


def free_constants(group):
    """Dimension of the space of symmetric tensors left fixed by the group."""
    swap = np.zeros((9, 9))
    for i, j in itertools.product(range(3), repeat=2):
        swap[3 * i + j, 3 * j + i] = 1
    average = sum(np.kron(R, R) for R in group) / len(group)
    return np.linalg.matrix_rank(average @ (np.eye(9) + swap) / 2, tol=1e-8)


# ---- symmetry of the computed bands, with and without the shear-like term
cubic = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.zeros((3, 3))
        R[range(3), perm] = signs
        cubic.append(R)
generic_k = np.array([0.31, 0.17, 0.07])
surviving = {}
for shear in (0.0, SHEAR):
    H, _ = make_hamiltonian(MODELS["Si-like"], [0, 0, 0], shear)
    reference = np.linalg.eigvalsh(H(generic_k))[:8]
    surviving[shear] = [
        R for R in cubic if np.max(np.abs(
            np.linalg.eigvalsh(H(R @ generic_k))[:8] - reference)) < 1e-8]
assert len(surviving[0.0]) == 48
assert len(surviving[SHEAR]) == 8
print("Point operations keeping E(k): cubic", len(surviving[0.0]),
      ", sheared", len(surviving[SHEAR]))

sample = {"Delta": np.array([0, 0, 0.83]), "L": L_POINT}
expected = {("Delta", 0.0): (8, 2), ("L", 0.0): (12, 2),
            ("Delta", SHEAR): (4, 3), ("L", SHEAR): (4, 4)}
for (kind, shear), answer in expected.items():
    group = little_group(surviving[shear], sample[kind])
    found = (len(group), int(free_constants(group)))
    assert found == answer
    print(f"{kind}, shear {shear:.2f}: little co-group order {found[0]},"
          f" free mass constants {found[1]}")

counts = []
for n in range(1, 7):
    rotations = []
    for s in range(n):
        c, d = np.cos(2 * np.pi * s / n), np.sin(2 * np.pi * s / n)
        rotations.append(np.array([[c, -d, 0], [d, c, 0], [0, 0, 1]]))
    counts.append(int(free_constants(rotations)))
assert counts == [6, 4, 2, 2, 2, 2]
print("Free constants for one n-fold axis, n=1..6:", counts)

thermal = 1.5 * const.k * TEMPERATURE / const.e
print(f"Test energy 3kT/2 at {TEMPERATURE:.0f} K: {1000*thermal:.1f} meV")

# ---- the two model crystals
for name, model in MODELS.items():
    unit, kind = energy_unit(model), model["valley"]
    axes = AXES[kind]
    f = model["form"]
    print(f"== {name}: a = {model['a']:.3f} nm; V3, V8, V11 ="
          f" {f[3]:.2f}, {f[8]:.2f}, {f[11]:.2f} eV")
    H_gamma, _ = make_hamiltonian(model, [0, 0, 0])
    at_gamma = np.linalg.eigvalsh(H_gamma(np.zeros(3)))
    top = at_gamma[3]
    edges = [at_gamma[4] - top]
    for other in ("Delta", "L"):
        k_other, H_other, _ = find_valley(model, other)
        edges.append(level(H_other, k_other) - top)
    print("Conduction edge above valence top, Gamma/Delta/L:",
          " / ".join(f"{e:.2f}" for e in edges), "eV")

    k0, H, G = find_valley(model, kind)
    W, terms, P, E = momentum_sum(H, G, k0, axes, unit)
    W_energy = tensor_from_energies(H, k0, axes, unit)
    assert min(E[BAND] - E[BAND - 1], E[BAND + 1] - E[BAND]) > 0.01
    assert np.allclose(W, W_energy, atol=3e-3, rtol=1e-3)
    assert deviation_from_form(W_energy) < 1e-3
    assert deviation_from_form(W) < 1e-7
    assert np.min(np.linalg.eigvalsh(W)) > 0
    wt, wl = W[0, 0], W[2, 2]
    print(f"{kind} valley at k = ({k0[0]:.3f}, {k0[1]:.3f}, {k0[2]:.3f})"
          f" 2pi/a; next band {E[BAND+1]-E[BAND]:.2f} eV above")
    print(f"Masses: longitudinal {1/wl:.3f}, transverse {1/W[0,0]:.4f}"
          f" and {1/W[1,1]:.4f} m")
    print(f"Inverse masses: wl {wl:.3f}, wt {wt:.3f} 1/m; from energies"
          f" {W_energy[2,2]:.3f}, {W_energy[0,0]:.3f}")
    print(f"Largest forbidden element: momentum sum"
          f" {deviation_from_form(W):.0e}, energies"
          f" {deviation_from_form(W_energy):.0e} 1/m")

    # gradient: at L all parts vanish, on Delta only the transverse ones
    probe = k0 if kind == "L" else np.array([0, 0, 0.60])
    slope = 2 * unit * momentum_sum(H, G, probe, axes, unit)[2][BAND]
    assert np.max(np.abs(slope[:2])) < 1e-7
    assert abs(slope[2]) < 1e-7 if kind == "L" else abs(slope[2]) > 0.1
    if kind == "Delta":
        print(f"Longitudinal slope at k = 0.60: {slope[2]:.2f} eV/(2pi/a)")

    # no intermediate state is reached by both momentum directions
    both = np.max(np.abs(P[:, 2]) * np.hypot(P[:, 0], P[:, 1]))
    assert both < 1e-8
    pair = terms[2:4].sum(axis=0)
    assert abs(E[3] - E[2]) < 1e-8
    assert abs(pair[0, 0] - pair[1, 1]) < 1e-7 and abs(pair[2, 2]) < 1e-7
    assert pair[0, 0] > 0.1
    print(f"Upper valence pair {E[BAND]-E[3]:.2f} eV below gives"
          f" {pair[0,0]:.2f} of wt and {abs(pair[2,2]):.0e} of wl")

    # equivalent valleys together are isotropic
    if kind == "L":
        stars = [np.array(s) / 2 for s in
                 [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]]
    else:
        stars = [np.roll(k0, s) for s in range(3)]
    tensors = []
    for star in stars:
        center = star if kind == "L" else 0.85 * star / np.linalg.norm(star)
        H_star, G_star = make_hamiltonian(model, center)
        tensors.append(momentum_sum(H_star, G_star, star, np.eye(3), unit)[0])
    mean = np.mean(tensors, axis=0)
    assert np.allclose(mean, np.eye(3) * (wl + 2 * wt) / 3, atol=1e-6)
    if kind == "L":
        print(f"[111] valley in cube axes: W_xx {tensors[0][0,0]:.3f},"
              f" W_xy {tensors[0][0,1]:.3f} 1/m")
    print(f"Conductivity mass {1/mean[0,0]:.3f} m, one-valley"
          f" density-of-states mass {(wl*wt*wt)**(-1/3):.3f} m")

    # what the quadratic ellipsoid leaves out at thermal energy
    kt, kl = np.sqrt(thermal / (unit * wt)), np.sqrt(thermal / (unit * wl))

    def rise(t1, t2, l):
        return level(H, k0 + np.array([t1, t2, l]) @ axes) - E[BAND]
    errors = [100 * (rise(*q) / thermal - 1) for q in
              [(0, 0, kl), (0, 0, -kl), (kt, 0, 0),
               (kt / np.sqrt(2), kt / np.sqrt(2), 0)]]
    print("True/ellipsoid energy - 1 along +l, -l, t1, t1+t2:",
          ", ".join(f"{e:.1f}" for e in errors), "%")
    r = np.sqrt(0.5)
    odd = rise(0, r * kt, r * kl) - rise(0, -r * kt, r * kl)
    assert abs(odd) < 1e-9 if kind == "Delta" else abs(odd) > 1e-7
    print(f"E(l,t2) - E(l,-t2) at that energy: {1000*odd:.1e} meV")

    # spin-orbit coupling changes numbers, not the form
    trial = 0.005
    H_so, _ = make_hamiltonian(model, [0, 0, 0], spin_orbit=trial)
    e = np.linalg.eigvalsh(H_so(np.zeros(3)))
    strength = trial * model["so_target"] / (e[7] - e[2])
    H_so, _ = make_hamiltonian(model, [0, 0, 0], spin_orbit=strength)
    e = np.linalg.eigvalsh(H_so(np.zeros(3)))
    assert e[7] - e[4] < 1e-7 and e[3] - e[2] < 1e-7
    assert abs((e[7] - e[2]) / model["so_target"] - 1) < 0.1
    center = L_POINT if kind == "L" else [0, 0, 0.85]
    H_so, _ = make_hamiltonian(model, center, spin_orbit=strength)
    levels = np.linalg.eigvalsh(H_so(k0))
    assert abs(levels[9] - levels[8]) < 1e-8
    W_so = tensor_from_energies(H_so, k0, axes, unit, band=2 * BAND)
    assert deviation_from_form(W_so) < 1e-3
    print(f"With spin-orbit splitting {e[7]-e[2]:.3f} eV: masses l"
          f" {1/W_so[2,2]:.3f}, t {1/W_so[0,0]:.4f}, {1/W_so[1,1]:.4f} m")

    # lower symmetry permits what was forbidden
    ks, Hs, Gs = find_valley(model, kind, shear=SHEAR)
    Ws = momentum_sum(Hs, Gs, ks, axes, unit)[0]
    if kind == "Delta":
        assert abs(Ws[0, 1]) > 1e-3
        assert max(abs(Ws[0, 2]), abs(Ws[1, 2])) < 1e-7
        print(f"Sheared {100*SHEAR:.0f} %: masses along [110]"
              f" {1/(Ws[0,0]+Ws[0,1]):.4f}, [1-10]"
              f" {1/(Ws[0,0]-Ws[0,1]):.4f} m; W_xz {abs(Ws[0,2]):.0e} 1/m")
    else:
        assert abs(Ws[1, 2]) > 1e-3 and abs(Ws[0, 0] - Ws[1, 1]) > 1e-3
        assert max(abs(Ws[0, 1]), abs(Ws[0, 2])) < 1e-7
        long_axis = np.linalg.eigh(Ws)[1][:, 0]
        tilt = np.degrees(np.arccos(min(1.0, abs(long_axis[2]))))
        print(f"Sheared {100*SHEAR:.0f} %: 1/W_t1t1 {1/Ws[0,0]:.4f},"
              f" 1/W_t2t2 {1/Ws[1,1]:.4f} m; W_t2l {Ws[1,2]:.3f} 1/m;"
              f" tilt {tilt:.2f} deg")

    kb, Hb, Gb = find_valley(model, kind, cutoff=40.0)
    Wb = momentum_sum(Hb, Gb, kb, axes, unit)[0]
    print(f"Basis {len(G)} -> {len(Gb)} waves: masses l {1/Wb[2,2]:.3f},"
          f" t {1/Wb[0,0]:.4f} m")

    # a degenerate edge has no mass tensor: a cubic one would be isotropic
    curvature = []
    for direction in ([1, 0, 0], [1, 1, 1]):
        n = np.array(direction) / np.linalg.norm(direction)
        curvature.append((top - level(H_gamma, 0.01 * n, 3))
                         / (unit * 0.01**2))
    assert at_gamma[3] - at_gamma[1] < 1e-8
    assert abs(curvature[0] / curvature[1] - 1) > 0.1
    print(f"Valence top (no spin-orbit), inverse hole mass [100]"
          f" {curvature[0]:.2f}, [111] {curvature[1]:.2f} 1/m")

print("every check passed")
```

Running it gives:

```
Point operations keeping E(k): cubic 48 , sheared 8
Delta, shear 0.00: little co-group order 8, free mass constants 2
L, shear 0.00: little co-group order 12, free mass constants 2
Delta, shear 0.02: little co-group order 4, free mass constants 3
L, shear 0.02: little co-group order 4, free mass constants 4
Free constants for one n-fold axis, n=1..6: [6, 4, 2, 2, 2, 2]
Test energy 3kT/2 at 300 K: 38.8 meV
== Si-like: a = 0.543 nm; V3, V8, V11 = -2.86, 0.54, 1.09 eV
Conduction edge above valence top, Gamma/Delta/L: 3.43 / 0.82 / 1.87 eV
Delta valley at k = (0.000, 0.000, 0.853) 2pi/a; next band 0.53 eV above
Masses: longitudinal 0.873, transverse 0.1844 and 0.1844 m
Inverse masses: wl 1.146, wt 5.424 1/m; from energies 1.146, 5.424
Largest forbidden element: momentum sum 8e-14, energies 7e-09 1/m
Longitudinal slope at k = 0.60: -2.74 eV/(2pi/a)
Upper valence pair 3.73 eV below gives 4.53 of wt and 2e-30 of wl
Conductivity mass 0.250 m, one-valley density-of-states mass 0.310 m
True/ellipsoid energy - 1 along +l, -l, t1, t1+t2: 1.5, -1.5, -0.7, -5.3 %
E(l,t2) - E(l,-t2) at that energy: -1.0e-10 meV
With spin-orbit splitting 0.040 eV: masses l 0.873, t 0.1844, 0.1844 m
Sheared 2 %: masses along [110] 0.2528, [1-10] 0.1461 m; W_xz 1e-15 1/m
Basis 129 -> 258 waves: masses l 0.873, t 0.1845 m
Valence top (no spin-orbit), inverse hole mass [100] 3.55, [111] 1.42 1/m
== Ge-like: a = 0.566 nm; V3, V8, V11 = -3.13, 0.14, 0.82 eV
Conduction edge above valence top, Gamma/Delta/L: 1.25 / 1.03 / 0.97 eV
L valley at k = (0.500, 0.500, 0.500) 2pi/a; next band 3.25 eV above
Masses: longitudinal 1.415, transverse 0.0924 and 0.0924 m
Inverse masses: wl 0.707, wt 10.818 1/m; from energies 0.707, 10.817
Largest forbidden element: momentum sum 7e-14, energies 4e-05 1/m
Upper valence pair 2.06 eV below gives 9.83 of wt and 5e-33 of wl
[111] valley in cube axes: W_xx 7.448, W_xy -3.371 1/m
Conductivity mass 0.134 m, one-valley density-of-states mass 0.230 m
True/ellipsoid energy - 1 along +l, -l, t1, t1+t2: -0.1, -0.1, -2.0, -2.0 %
E(l,t2) - E(l,-t2) at that energy: 1.1e-01 meV
With spin-orbit splitting 0.303 eV: masses l 1.417, t 0.0923, 0.0923 m
Sheared 2 %: 1/W_t1t1 0.0926, 1/W_t2t2 0.0922 m; W_t2l -0.009 1/m; tilt 0.05 deg
Basis 138 -> 266 waves: masses l 1.417, t 0.0925 m
Valence top (no spin-orbit), inverse hole mass [100] 2.99, [111] 1.25 1/m
every check passed
```
